# Rice-Wang Work of Grain-Boundary Separation at Fixed Segregant Coverage: a program that tests the result

```python
# Result under test: a grain boundary with G segregant atoms per area,
# separated with no exchange of atoms and G/2 left on each surface, needs
#   W(G) = W(0) - integral_0^G [mu_b(G') - mu_s(G'/2)] dG'
# and, for independent sites, all alike on each interface, with n_b = 2 n_s,
#   W(G) = W(0) - (g_b - g_s) G.
# g_b, g_s: segregation free energy per atom, bulk to boundary / surface
# (negative = attraction); n_b, n_s: sites per area of the boundary and of
# one surface; mu: exchange potential of the solute on the bulk reference.
import numpy as np
from scipy.constants import e as charge, k as boltzmann
from scipy.integrate import quad
from scipy.optimize import brentq, root
from scipy.special import gammaln, xlogy


# ---- Atomic chain: work by integrating traction, energies by relaxation ----
def build_pairs(atoms, solute, boundary, bond_ratio):
    """Morse depths and rest lengths of first and second neighbours."""
    tables = []
    for reach in (1, 2):
        left = np.arange(atoms - reach)
        right = left + reach
        has_solute = (left == solute) | (right == solute)
        crosses = (left < boundary) & (right >= boundary)
        depth = np.where(has_solute, bond_ratio, 1.0)
        depth = depth * np.where(crosses, 0.6, 1.0)
        rest = np.where(has_solute, 1.05, 1.0)
        tables.append((depth, rest))
    return tables


def energy_gradient(bonds, tables):
    energy, gradient = 0.0, np.zeros_like(bonds)
    spans = (bonds, bonds[:-1] + bonds[1:])
    for reach, (span, (depth, rest)) in enumerate(zip(spans, tables)):
        decay = np.exp(-4.0 * (span - rest))
        energy += np.sum(depth * (decay**2 - 2 * decay))
        slope = 8.0 * depth * (decay - decay**2)
        if reach == 0:
            gradient += slope
        else:
            gradient[:-1] += slope
            gradient[1:] += slope
    return energy, gradient


def relax(tables, held_bond=None, held_length=None):
    """Relax all bonds, or all but one held at a given length."""
    bonds = np.ones(len(tables[0][0]))
    free = np.ones(len(bonds), dtype=bool)
    if held_bond is not None:
        free[held_bond] = False
        bonds[held_bond] = held_length

    def residual(values):
        trial = bonds.copy()
        trial[free] = values
        return energy_gradient(trial, tables)[1][free]

    bonds[free] = root(residual, bonds[free], tol=1e-12).x
    energy, gradient = energy_gradient(bonds, tables)
    assert np.max(np.abs(gradient[free])) < 1e-8
    return bonds, energy, gradient


half = 12
nodes, weights = np.polynomial.legendre.leggauss(60)


def pulling_work(solute, bond_ratio):
    tables = build_pairs(2 * half, solute, half, bond_ratio)
    start = relax(tables)[0][half - 1]
    work = 0.0
    for node, weight in zip(nodes, weights):
        gap = start + 3.0 * (node + 1.0)
        traction = relax(tables, half - 1, gap)[2][half - 1]
        work += 3.0 * weight * traction
    return work


def substitution_energy(atoms, boundary, bond_ratio):
    with_solute = relax(build_pairs(atoms, half - 1, boundary, bond_ratio))[1]
    without = relax(build_pairs(atoms, -1, boundary, bond_ratio))[1]
    return with_solute - without


clean_chain_work = pulling_work(-1, 1.0)
chain_results = []
for ratio in (0.8, 1.3):
    in_bulk = substitution_energy(2 * half, -1, ratio)
    chain_b = substitution_energy(2 * half, half, ratio) - in_bulk
    chain_s = substitution_energy(half, -1, ratio) - in_bulk
    change = pulling_work(half - 1, ratio) - clean_chain_work
    assert abs(change + (chain_b - chain_s)) < 1e-6
    chain_results.append((ratio, chain_b, chain_s, change))
assert chain_results[0][3] < -0.01 and chain_results[1][3] > 0.01


# ---- Independent sites: closed site-number term against exact counting ----
def site_term(coverage, n_b, n_s):
    """Mixing part of the work of separation, in units of kT."""
    both = 2 * n_s
    return (coverage * np.log(n_b / both)
            + xlogy(both - coverage, 1 - coverage / both)
            - xlogy(n_b - coverage, 1 - coverage / n_b))


def log_ways(sites, atoms):
    return (gammaln(sites + 1) - gammaln(atoms + 1)
            - gammaln(sites - atoms + 1))


def counted_term(atoms, sites_b, sites_s):
    return log_ways(sites_b, atoms) - 2 * log_ways(sites_s, atoms / 2)


# Counting differs from the large-system limit by about ln(atoms)/atoms.
for sites_b in (3e6, 4e6):
    counted = counted_term(1e6, sites_b, 2e6) / 1e6
    assert abs(counted - site_term(1e6, sites_b, 2e6) / 1e6) < 2e-5
assert abs(counted_term(1e6, 4e6, 2e6) / 1e6) < 2e-5
assert abs(counted_term(1e6, 3e6, 2e6) / 1e6) > 0.01
dilute = counted_term(1e5, 3e8, 2e8) / 1e5
assert abs(dilute - np.log(3 / 4)) < 1e-3


# ---- Interacting lattice gas: the general integral (energies in kT) ----
def log_partition(sites, atoms, g, repulsion):
    """Canonical sum over all arrangements on an open row of sites."""
    empty = np.full(atoms + 1, -np.inf)
    empty[0] = 0.0
    filled = np.full(atoms + 1, -np.inf)
    for _ in range(sites):
        new_filled = np.full(atoms + 1, -np.inf)
        new_filled[1:] = np.logaddexp(empty[:-1], filled[:-1] - repulsion) - g
        empty, filled = np.logaddexp(empty, filled), new_filled
    return np.logaddexp(empty[atoms], filled[atoms])


def row_potential(theta, g, repulsion):
    """Exchange potential at occupation theta from the transfer matrix."""
    def excess(log_z):
        z = np.exp(log_z)
        a = z * np.exp(-repulsion)
        r = np.sqrt((1 - a)**2 + 4 * z)
        eigenvalue = (1 + a + r) / 2
        return (a + (2 * z - (1 - a) * a) / r) / 2 / eigenvalue - theta
    return g + brentq(excess, -60, 60, xtol=1e-12)


row_sites, row_atoms = 4000, 1000
row_theta = row_atoms / row_sites
row_gb, row_gs, row_wb, row_ws = -1.0, -2.5, -0.5, 2.0
row_direct = (log_partition(row_sites, row_atoms, row_gb, row_wb)
              - 2 * log_partition(row_sites // 2, row_atoms // 2,
                                  row_gs, row_ws)) / row_sites
row_integral = -quad(lambda t: row_potential(t, row_gb, row_wb)
                     - row_potential(t, row_gs, row_ws), 0, row_theta)[0]
row_linear = -(row_gb - row_gs) * row_theta
# The finite row leaves an error of a few kT in total, spread over all sites.
assert abs(row_direct - row_integral) < 0.002
assert abs(row_direct - row_linear) > 0.03


# ---- Separation at fixed exchange potential ----
def occupation(mu, g, kT):
    return 1 / (1 + np.exp((g - mu) / kT))


def tension_change(mu, sites, g, kT):
    return -sites * kT * np.logaddexp(0, (mu - g) / kT)


def fixed_potential_change(mu, n_b, n_s, g_b, g_s, kT):
    return (2 * tension_change(mu, n_s, g_s, kT)
            - tension_change(mu, n_b, g_b, kT))


def fixed_coverage_change(coverage, n_b, n_s, g_b, g_s, kT):
    return -(g_b - g_s) * coverage + kT * site_term(coverage, n_b, n_s)


for mu in (-3.0, 0.0, 2.0):
    adsorbed = quad(lambda m: 5 * occupation(m, -1.0, 1.0), -40, mu,
                    points=[-1.0], limit=200)[0]
    assert abs(-adsorbed - tension_change(mu, 5, -1.0, 1.0)) < 1e-7
for theta in np.linspace(0.02, 0.98, 25):
    for g_surface in (-4.0, -1.0, 1.0):
        for sites_b in (1.5, 2.0):
            mu = -1.0 + np.log(theta / (1 - theta))
            slow = fixed_potential_change(mu, sites_b, 1, -1, g_surface, 1)
            fast = fixed_coverage_change(theta * sites_b, sites_b, 1,
                                         -1, g_surface, 1)
            assert slow <= fast + 1e-12
            if g_surface == -1.0 and sites_b == 2.0:
                assert abs(slow - fast) < 1e-12

# ---- Worked example: boundary in an fcc-Al line, generic segregant ----
lattice = 0.405            # nm, rough typical value
gamma_s, gamma_b = 1.1, 0.4  # J/m^2, rough typical values
g_b, g_s = -0.30, -0.50    # eV, round model values
temperature = 400.0        # K
line_width = 500.0         # nm, rough typical value
kT = boltzmann * temperature / charge
to_joule = charge * 1e18   # J/m^2 per eV/nm^2
n_s = 4 / (np.sqrt(3) * lattice**2)
n_b = 2 * n_s
coverage = 0.5 * n_s
theta_b = coverage / n_b
clean_work = 2 * gamma_s - gamma_b
loss = (g_b - g_s) * coverage
final_work = clean_work - loss * to_joule
assert abs(fixed_coverage_change(coverage, n_b, n_s, g_b, g_s, kT)
           + loss) < 1e-10

# Effects left out of the linear law, each as a change of W in eV/nm^2.
fewer_sites = 1.5 * n_s
site_effect = kT * site_term(coverage, fewer_sites, n_s)


def mixing(cov):
    return kT * (xlogy(cov, cov / n_s) + xlogy(n_s - cov, 1 - cov / n_s))


splits = np.linspace(0, 1, 101)
split_cost = (mixing(splits * coverage) + mixing((1 - splits) * coverage)
              - 2 * mixing(coverage / 2))
assert np.argmin(split_cost) == 50
one_sided = split_cost[0]
lateral = 0.20             # eV, rise in energy of the next atom, empty to full
lateral_effect = quad(lambda c: lateral * c / (2 * n_s), 0, coverage)[0]
entropy_effect = kT * coverage  # one k_B per atom, of either sign

mu = g_b + kT * np.log(theta_b / (1 - theta_b))
bulk_fraction = occupation(mu, 0.0, kT)
theta_s = occupation(mu, g_s, kT)
slow_change = fixed_potential_change(mu, n_b, n_s, g_b, g_s, kT)
slow_work = clean_work + slow_change * to_joule
extra_atoms = 2 * n_s * theta_s - coverage
supply_depth = extra_atoms / (bulk_fraction * 4 / lattice**3)
assert slow_change < -loss and supply_depth > line_width

print("CHAIN TEST (energies in host bond depths)")
print(f"clean work from traction: {clean_chain_work:.5f}")
for ratio, chain_b, chain_s, change in chain_results:
    print(f"solute bond strength / host: {ratio:.1f}")
    print(f"  segregation energy, boundary: {chain_b:.5f}")
    print(f"  segregation energy, surface: {chain_s:.5f}")
    print(f"  minus their difference: {-(chain_b - chain_s):.5f}")
    print(f"  change of work from traction: {change:.5f}")
print("INTERACTING ROW (change of work, kT per boundary site)")
print(f"occupation: {row_theta:.2f}")
print(f"g boundary, surface: {row_gb:.1f}, {row_gs:.1f} kT")
print(f"neighbour energy boundary, surface: {row_wb:.1f}, {row_ws:.1f} kT")
print(f"exact counting: {row_direct:.4f}")
print(f"general integral: {row_integral:.4f}")
print(f"linear law: {row_linear:.4f}")
print("EXAMPLE: fcc-Al BOUNDARY")
print(f"lattice constant (rough): {lattice:.3f} nm")
print(f"surface energy (rough): {gamma_s:.1f} J/m^2")
print(f"boundary energy (rough): {gamma_b:.1f} J/m^2")
print(f"g_b, g_s (model): {g_b:.2f}, {g_s:.2f} eV")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"sites per surface n_s: {n_s:.3f} nm^-2")
print(f"boundary sites n_b: {n_b:.3f} nm^-2")
print(f"coverage: {coverage:.3f} nm^-2")
print(f"site occupation, boundary and surfaces: {theta_b:.3f}")
print(f"1 eV/nm^2 in J/m^2: {to_joule:.5f}")
print(f"clean work W(0): {clean_work:.3f} J/m^2")
print(f"loss of work: {loss:.4f} eV/nm^2 = {loss*to_joule:.4f} J/m^2")
print(f"work W at this coverage: {final_work:.3f} J/m^2")
print(f"relative loss: {100*loss*to_joule/clean_work:.1f} %")
print("NEGLECTED EFFECTS (change of W)")
print(f"n_b = 1.5 n_s instead of 2 n_s: {site_effect*to_joule:.4f} J/m^2")
print(f"all solute on one surface: {one_sided*to_joule:.4f} J/m^2")
print(f"surface repulsion parameter: {lateral:.2f} eV")
print(f"surface repulsion: {lateral_effect*to_joule:.4f} J/m^2")
print(f"entropy 1 k_B per atom, +/-: {entropy_effect*to_joule:.4f} J/m^2")
print("SLOW SEPARATION AT FIXED POTENTIAL")
print(f"exchange potential: {mu:.4f} eV")
print(f"bulk solute fraction: {bulk_fraction:.3e}")
print(f"equilibrium surface occupation: {theta_s:.4f}")
print(f"change of work: {slow_change*to_joule:.4f} J/m^2")
print(f"work of separation: {slow_work:.3f} J/m^2")
print(f"extra solute needed: {extra_atoms:.2f} nm^-2")
print(f"metal depth holding it, both sides: {supply_depth:.0f} nm")
print(f"line width (rough): {line_width:.0f} nm")
print("verified")
```

Printed output:

```
CHAIN TEST (energies in host bond depths)
clean work from traction: 0.64541
solute bond strength / host: 0.8
  segregation energy, boundary: -0.08815
  segregation energy, surface: -0.22021
  minus their difference: -0.13206
  change of work from traction: -0.13206
solute bond strength / host: 1.3
  segregation energy, boundary: 0.11946
  segregation energy, surface: 0.29865
  minus their difference: 0.17919
  change of work from traction: 0.17919
INTERACTING ROW (change of work, kT per boundary site)
occupation: 0.25
g boundary, surface: -1.0, -2.5 kT
neighbour energy boundary, surface: -0.5, 2.0 kT
exact counting: -0.2692
general integral: -0.2699
linear law: -0.3750
EXAMPLE: fcc-Al BOUNDARY
lattice constant (rough): 0.405 nm
surface energy (rough): 1.1 J/m^2
boundary energy (rough): 0.4 J/m^2
g_b, g_s (model): -0.30, -0.50 eV
temperature: 400 K; kT: 0.03447 eV
sites per surface n_s: 14.080 nm^-2
boundary sites n_b: 28.159 nm^-2
coverage: 7.040 nm^-2
site occupation, boundary and surfaces: 0.250
1 eV/nm^2 in J/m^2: 0.16022
clean work W(0): 1.800 J/m^2
loss of work: 1.4080 eV/nm^2 = 0.2256 J/m^2
work W at this coverage: 1.574 J/m^2
relative loss: 12.5 %
NEGLECTED EFFECTS (change of W)
n_b = 1.5 n_s instead of 2 n_s: -0.0132 J/m^2
all solute on one surface: 0.0336 J/m^2
surface repulsion parameter: 0.20 eV
surface repulsion: 0.0282 J/m^2
entropy 1 k_B per atom, +/-: 0.0389 J/m^2
SLOW SEPARATION AT FIXED POTENTIAL
exchange potential: -0.3379 eV
bulk solute fraction: 5.534e-05
equilibrium surface occupation: 0.9910
change of work: -0.6881 J/m^2
work of separation: 1.112 J/m^2
extra solute needed: 20.87 nm^-2
metal depth holding it, both sides: 6262 nm
line width (rough): 500 nm
verified
```
